# Two Curie points in the Mitsui model

## Premises

I treat two sublattices of sites, each site carrying a dipole that points up or down along one axis. The sublattice averages are $m_1$ and $m_2$, between $-1$ and $1$, and the polarisation is proportional to $p=(m_1+m_2)/2$. The energy $J$ couples a site to its own sublattice, $K$ couples it to the other, and $\pm D$ is the bias of its asymmetric double well, opposite on the two sublattices. I take $J,K,D>0$, independent of temperature, with no applied field, and I use the mean-field free energy per pair of sites

$$F=-\tfrac J2(m_1^2+m_2^2)-Km_1m_2-D(m_1-m_2)+k_BT\,[s(m_1)+s(m_2)],$$

$$s(m)=\tfrac12[(1+m)\ln(1+m)+(1-m)\ln(1-m)].$$

A constant $-2k_BT\ln2$ is dropped. Since $s'(m)=\operatorname{artanh}m$, stationarity gives

$$m_1=\tanh\frac{Jm_1+Km_2+D}{k_BT},\qquad m_2=\tanh\frac{Km_1+Jm_2-D}{k_BT}.$$

The equilibrium state is the global minimum of $F$. At $T>0$ it lies inside the square, because $s'$ diverges at $m=\pm1$.

## Instability of the non-polar state

With $q=(m_1-m_2)/2$ and $s$ even,

$$F=-(J+K)p^2-(J-K)q^2-2Dq+k_BT[s(q+p)+s(q-p)].$$

At $p=0$, $q=\eta$, stationarity reads

$$\eta=\tanh\frac{(J-K)\eta+D}{k_BT}.$$

The term $-2Dq$ makes $\eta>0$ lower than $-\eta$, so I keep $\eta>0$. The mixed derivative $\partial^2F/\partial p\,\partial q$ vanishes there, and the coefficient of $p^2$ is

$$A=\frac{k_BT}{1-\eta^2}-(J+K).$$

Hence the non-polar state is unstable against polarisation where $k_BT<(J+K)(1-\eta^2)$.

## Where the instability begins and ends

I put $\eta=\tanh u$ with $u>0$, and

$$\kappa=\frac{K}{J+K},\qquad \gamma=\frac{D}{J+K}.$$

The non-polar equation becomes $k_BT\,u=D-(K-J)\tanh u$. Setting $k_BT=(J+K)\operatorname{sech}^2u$ in it gives the Curie-point condition

$$\gamma=g(u),\qquad g(u)=u\operatorname{sech}^2u+(2\kappa-1)\tanh u.$$

Its slope is

$$g'(u)=2\operatorname{sech}^2u\,(\kappa-u\tanh u).$$

As $u\tanh u$ increases from zero without bound, $g$ rises from $0$ to one maximum at $u_*$, where $u_*\tanh u_*=\kappa$, and then falls towards $2\kappa-1$. There are two roots exactly when $\max(0,2\kappa-1)<\gamma<g(u_*)$.

## Restriction to a non-polar ground state

As $T\to0$ the entropy term vanishes uniformly. The remaining energy is strictly concave in $m_1$ and in $m_2$ separately, because $J>0$, so its minima sit at corners of the square:

- $m_1=m_2=\pm1$ has energy $-J-K$;
- $m_1=-m_2=1$ has energy $-J+K-2D$;
- $m_1=-m_2=-1$ has energy $-J+K+2D$.

For $D<K$ the ground state is polar, so the non-polar phase does not extend down to $T=0$; I restrict myself to the case where it does. I therefore require $D>K$, leaving aside the degenerate case $D=K$. Since $\kappa<1$ implies $\kappa>2\kappa-1$, both requirements combine into

$$\kappa<\gamma<g(u_*).$$

With $\tau=\tanh u_*$ and $\kappa=u_*\tau$, the width of this window is

$$g(u_*)-\kappa=h(u_*),\qquad h(u)=u(1-\tanh u+\tanh^2u)-\tanh u.$$

Differentiation gives

$$h'(u)=(2\tanh u-1)\,[\tanh u+u\operatorname{sech}^2u].$$

So $h$ starts at zero, decreases until $\tanh u=1/2$, then increases without bound, and it has one positive zero $u_c$. Numerically $u_c=$ 0.8984. The window is open when $\kappa>u_c\tanh u_c=$ 0.6428, that is, when $K/J$ exceeds 1.800. In particular $K>J$.

For $K>J$ the non-polar equation has one solution $\eta$ at each temperature, since its left side increases with $\eta$ and its right side decreases. Also,

$$k_BT=\frac{D-(K-J)\tanh u}{u}$$

decreases steadily from infinity to zero as $u$ grows, because $D>K>K-J$. The instability condition is $\gamma<g(u)$, so it holds between the roots $u_2<u_1$ and nowhere else. These correspond to temperatures $T_2>T_1$: the non-polar state is unstable exactly for $T_1<T<T_2$.

## Order of the transitions

Next I expand $F$ at a Curie point, with $q=\eta+\delta$ and $\delta$ of order $p^2$. The terms of order $p^4$ are

$$\frac{k_BT\,s''''(\eta)}{12}p^4+k_BT\,s'''(\eta)\,\delta p^2+[k_BT\,s''(\eta)+K-J]\,\delta^2.$$

There $k_BT\,s''(\eta)=J+K$, so the last bracket is twice $K$. I use $s'''=2\eta/(1-\eta^2)^2$ and $s''''=(2+6\eta^2)/(1-\eta^2)^3$. Minimising over $\delta$ gives

$$\delta=-\frac{J+K}{K}\,\frac{\eta}{2(1-\eta^2)}\,p^2$$

and the quartic coefficient

$$B=\frac{J+K}{6(1-\eta^2)^2}\left(1-\frac{3J}{K}\eta^2\right).$$

For $B>0$ the non-polar state is still a strict local minimum at the Curie point itself.

## Excluding a competing polar minimum

Local stability leaves open a jump to a distant polar state. I can exclude one under a sufficient condition stronger than $D>K$.

**Signs.** Reversing $m_2$ in $F$ changes only the term $(D-Km_1)m_2$. Its bracket is positive for $D>K$, so the global minimum has $m_2<0$; zero is not stationary. In the same way $m_1>0$. I write $m_1=\alpha$, $m_2=-\beta$, with $\alpha,\beta>0$.

**Stationary points.** With $\psi(m)=k_BT\operatorname{artanh}m-Jm$, the conditions are

$$\psi(\alpha)=D-K\beta,\qquad\psi(\beta)=D-K\alpha.$$

Both values exceed $D-K$. On $0<m<1$ the function $\psi$ is strictly convex with $\psi(0)=0$. Thus $\psi>D-K$ also holds at every $m$ between $\alpha$ and $\beta$, and $\psi'>0$ there.

**Sufficient condition.** Let $M$ be the maximum on $0<m<1$ of

$$L(m)=(1-m^2)(1+3m^2)\operatorname{artanh}m-m.$$

Here $L'(m)=3m^2+4m(1-3m^2)\operatorname{artanh}m$. This is positive for $m^2\le1/3$. Beyond that, $L'=0$ means $(3m-1/m)\operatorname{artanh}m=3/4$, and the left side increases from zero without bound. So there is one maximum, with $M=$ 0.3974. I now assume

$$D-K>MJ.$$

Between $\alpha$ and $\beta$ this gives $k_BT\operatorname{artanh}m>D-K+Jm>J(1-m^2)(1+3m^2)\operatorname{artanh}m$, hence

$$k_BT>J(1-m^2)(1+3m^2).$$

**Curvature.** Direct differentiation yields

$$\psi'\psi'''-\tfrac32\psi''^2=\frac{2k_BT}{(1-m^2)^4}\,[k_BT-J(1-m^2)(1+3m^2)]>0.$$

Since $w=(\psi')^{-1/2}$ has $w''=-\tfrac12(\psi')^{-5/2}[\psi'\psi'''-\tfrac32\psi''^2]$, it is strictly concave and lies above its chord. The mean of the inverse square of a positive linear function is the inverse product of its end values. Therefore, for $\alpha\ne\beta$,

$$\frac{\psi(\alpha)-\psi(\beta)}{\alpha-\beta}<\frac1{w(\alpha)w(\beta)}=\sqrt{\psi'(\alpha)\psi'(\beta)}.$$

Subtracting the stationarity conditions shows that the left side equals $K$. The Hessian in $(\alpha,\beta)$ has diagonal entries $\psi'(\alpha),\psi'(\beta)$ and off-diagonal entry $K$, so it is positive definite. Every polar stationary point with $m_1>0>m_2$ is a strict local minimum.

**One-variable argument.** For $K>J$, $F$ is strictly convex in $q$ at fixed $p$. Its minimum $q(p)$ defines $G(p)=F(p,q(p))$, an even function. Differentiating the condition for $q(p)$ gives

$$\frac{dq}{dp}=-\frac{k_BT[s''(m_1)-s''(m_2)]}{2(K-J)+k_BT[s''(m_1)+s''(m_2)]},$$

so $|dq/dp|<1$, and both $m_1=p+q$ and $m_2=p-q$ increase with $p$.

Suppose $p=0$ is a strict local minimum of $G$ while a global minimum lies at $p_0>0$. Then $G$ has a maximum at some $p$ between them. There $m_1>\eta>0$ and $m_2<m_2(p_0)<0$, so this point would have to be a strict minimum, a contradiction.

At a Curie point, the stationarity argument applies to $\alpha=\beta=\eta$ too, and the inequality for $k_BT$ becomes $J+K>J(1+3\eta^2)$. That is $B>0$. So for $T\le T_1$ and $T\ge T_2$ the equilibrium state is non-polar. For $T_1<T<T_2$, $p=0$ is a local maximum of $G$ and equilibrium is polar; the same argument leaves one value of $|p|$. Limits of global minima are global minima of the limiting $F$, so $|p|$ goes continuously to zero at both ends. Both transitions are second order.

## Numbers for a model ferroelectric

I consider a model ferroelectric with two assumed Curie points: $T_1=$ 250 K and $T_2=$ 300 K. Two temperatures cannot fix three energies, so I add an assumed ratio $K/J=$ 5. The energies below belong to this model.

The ratio gives $\kappa=$ 0.8333 and $u_*=$ 1.060. From $k_BT_i=(J+K)\operatorname{sech}^2u_i$,

$$\cosh u_1=\sqrt{T_2/T_1}\,\cosh u_2,\qquad g(u_1)=g(u_2).$$

Solving these gives $u_2=$ 1.004 and $u_1=$ 1.120, hence $\gamma=$ 0.92795. Then $J+K=k_BT_2\cosh^2u_2=$ 61.95 meV, which splits into

| Energy | Value (meV) |
|---|---|
| $J$ | 10.32 |
| $K$ | 51.62 |
| $D$ | 57.48 |

The requirements hold: $D$ lies above $K$ and below $(J+K)g(u_*)=$ 57.58 meV, and $(D-K)/J=$ 0.568 exceeds $M$. The whole window $K<D<(J+K)g(u_*)$ is 5.96 meV wide. Raising $D$ by 0.095 meV at fixed $J$ and $K$ would merge the two Curie points.

At 280 K, between them, the equations for $\alpha$ and $\beta$ give $m_1=$ 0.828 and $m_2=$ −0.727, so $|p|=$ 0.050. The polar phase is a small imbalance between two strongly and oppositely ordered sublattices, and it vanishes continuously at 250 K and 300 K.